# The Hylleraas Functional and Quadratic Amplitude Errors in Local MP2, part 2

How much second-order energy $E_2$ does closed-shell local MP2 lose when amplitudes are discarded? Energies are in $E_h$. Real orbitals $i,j,k$ are occupied and $a,b,c$ virtual, with Fock matrix $f_{pq}$, virtual block $F$ and canonical orbital energies $\varepsilon$. Double excitations have amplitudes $t_{ij}^{ab}$, a matrix $t_{ij}$ for each pair, and $K_{ij}^{ab}=(ia|jb)$. The overlap is $\langle x,y\rangle=\sum(2x_{ij}^{ab}-x_{ij}^{ba})y_{ij}^{ab}$, with $\|x\|^2=\langle x,x\rangle$. The operator $A$, symmetric in this overlap, represents $H_0-E_0$:

$$(At)_{ij}=Ft_{ij}+t_{ij}F-\sum_k\left(f_{ik}t_{kj}+f_{kj}t_{ik}\right).$$

The untruncated amplitudes $\bar t$ satisfy $K+A\bar t=0$, and $E_2=\langle\bar t,K\rangle$. The functional is

$$J[t]=2\langle t,K\rangle+\langle t,At\rangle=E_2+\langle\delta,A\delta\rangle,\qquad \delta=t-\bar t .$$

If every virtual orbital energy lies above every occupied one, $A$ is positive and $J\ge E_2$. The relative error of $J$ is then the square of the relative amplitude error in the norm weighted with $A$. The linear formula $\langle t,K\rangle$ generally has a first-order error.

Each pair of localized orbitals keeps a domain of virtual orbitals with projector $\Pi_{ij}$; $(Pt)_{ij}=\Pi_{ij}\,t_{ij}\,\Pi_{ij}$, and $\Pi_{ij}=0$ drops the pair. Re-solving $P(K+At)=0$ within the domains gives $t_P$, which minimizes $J$ there, with $J[t_P]=\langle t_P,K\rangle$. With $p=P\bar t$ kept and $q=\bar t-p$ discarded, $J[p]-E_2=\langle q,Aq\rangle$ and

$$D_{\min}\|q\|^2\ \le\ J[t_P]-E_2\ \le\ \langle q,Aq\rangle\ \le\ D_{\max}\|q\|^2 ,$$

where $D_{\min}$ and $D_{\max}$ bound the double-excitation energies $\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j$.

The closing list of results also covers an earlier test on an H$_4$ chain, with $H_0$ the sum of Fock operators and $V=H-H_0$. It compares $E_2$ from the curvature of the lowest eigenvalue of $H_0+\lambda V$ with $J$, and the amplitude formula with explicit determinants. For the highest eigenstate of $H_0$ the inequality is reversed, $J\le E_2$.

**Q:** If $D_{\max}$ is much larger than $D_{\min}$, those bounds allow almost anything. Show me a molecule.

**A:** Take propane with ideal tetrahedral angles, C–C 1.53 Å and C–H 1.09 Å, in the 6-31G* basis with five spherical d functions per carbon. The three carbon core orbitals are frozen; the canonical core orbitals are not coupled to the valence ones by the Fock matrix, so the derivation holds for the valence pairs alone. There are 10 valence orbitals, localized by the Boys criterion, 45 virtual orbitals and 55 pairs. The localization is iterative and can stop before it reaches the best value of the criterion, and the set used here is not the optimal one. $E_2$, $D_{\min}$, $D_{\max}$ and the inequalities do not depend on this, but the truncation and coupling errors below belong to this set and shift with the choice. Without truncation, $E_2=-0.393874\,E_h$, or $-1034.1$ kJ/mol. The double-excitation energies range from $D_{\min}=1.39\,E_h$ to $D_{\max}=8.20\,E_h$. These values belong to this small basis. With six Cartesian d functions $E_2=-0.3971\,E_h$ and $D_{\max}=11.9\,E_h$; in 6-311G** $E_2=-0.4707\,E_h$, $D_{\min}=1.24\,E_h$ and $D_{\max}=52\,E_h$, so the bound with $D_{\max}$ loosens as the basis grows.

The domains are spanned by pair natural orbitals (PNOs). They come from approximate amplitudes $x_{ij}=-K_{ij}^{ab}/(\varepsilon_a+\varepsilon_b-f_{ii}-f_{jj})$, which ignore the couplings $f_{ij}$ with $i\ne j$. With $y=2x-x^T$ for the pair in question, one diagonalizes

$$(2-\delta_{ij})\,(yx^T+y^Tx)$$

in the virtual space and keeps the eigenvectors whose eigenvalue, an occupation number, exceeds a threshold $T$. The inequalities hold for any choice of domain; this one merely ranks the orbitals.

| $T$ | PNOs per pair | $\lVert q\rVert$ | error ($E_h$) | error$/\lVert q\rVert^2$ ($E_h$) |
|---|---|---|---|---|
| $10^{-4}$ | 4.3 | 0.0919 | 0.02869 | 3.40 |
| $10^{-5}$ | 9.9 | 0.0411 | 0.00593 | 3.51 |
| $10^{-6}$ | 16.6 | 0.0177 | 0.00111 | 3.53 |
| $10^{-7}$ | 25.3 | 0.0079 | 0.00021 | 3.33 |

The error is that of the re-solved energy relative to the untruncated $E_2$ in the same basis. Work through $T=10^{-6}$. The energy is $-0.392767\,E_h$, so the error is $0.393874-0.392767=0.001107\,E_h$. The discarded norm squared is $0.01772^2=3.140\times10^{-4}$. The bounds are

$$1.392\times3.140\times10^{-4}=0.00044\,E_h,\qquad 8.198\times3.140\times10^{-4}=0.00257\,E_h ,$$

and the error lies between them. The tighter upper bound $\langle q,Aq\rangle$ is $0.001129\,E_h$, so readjusting the kept amplitudes recovers about 2% of the error made by plain cutting.

From the first row to the last, $\|q\|$ falls by a factor 11.57, whose square is 134. The error falls by a factor 137. The ratio in the last column stays within a few per cent of $3.4\,E_h$, which is more regular than the bounds demand.

The errors depend on the localization. For the fully optimized Boys orbitals the four errors in the table become $0.02375$, $0.00555$, $0.00103$ and $0.00023\,E_h$, a shift of up to 17%, and from the first row to the last $\|q\|$ falls by a factor of about 10 and the error by about 105. A localization that stops at a different point can give $0.035\,E_h$ in the first row. The ratio error$/\lVert q\rVert^2$ stays between 3.3 and $3.5\,E_h$ in these cases too.

**Q:** Yet the threshold falls by a factor of 1000 while the error falls by 137. In terms of the parameter a user sets, convergence is not even linear.

**A:** That is what the numbers show. Each decade in $T$ reduces the error by a factor of about 5. The theorem speaks of discarded amplitudes. How much amplitude is discarded at a given $T$ depends on how the occupation numbers are distributed, and the theorem is silent on that.

**Q:** How good is the energy at $T=10^{-6}$, then?

**A:** The relative error is $0.001107/0.3939=0.28\%$. Its square root, 5.3%, is the relative error of the amplitudes in the norm weighted with $A$. In absolute terms 0.28% of $E_2$ is 2.9 kJ/mol, which can matter in a reaction energy. At $T=10^{-7}$ it is 0.55 kJ/mol. The error at a given threshold also depends on the basis: with fully optimized Boys orbitals at $T=10^{-6}$ it is 2.7 kJ/mol here and 5.0 kJ/mol, or 0.40%, in 6-311G**. The bound gives every such error of a total $E_2$ the same sign, but it does not say how far the errors of two molecules cancel in a difference.

**Q:** Suppose I had the exact amplitudes and simply cut them, without solving again. You warned against the linear formula. Is it worse than $J$ there?

**A:** In this calculation it is better. At $T=10^{-6}$ the error of $J[p]$ is $0.00113\,E_h$ and that of $\langle p,K\rangle$ is $0.00083\,E_h$. At the other three thresholds, too, the linear formula has the smaller error.

**Q:** Then your first-order error has gone missing.

**A:** It is present, with a sign that helps. Use $K=-A\bar t$ and $\bar t=p+q$:

$$\langle p,K\rangle-E_2=-\langle q,K\rangle=\langle q,A\bar t\rangle=\langle q,Aq\rangle+\langle p,Aq\rangle .$$

The first term is the error of $J[p]$. The second is of first order in $q$. It vanishes if $A$ does not connect kept and discarded parts, for example when whole canonical virtual orbitals are dropped for all pairs. With PNO domains two parts of $A$ make such a connection: $F$ can mix kept and discarded orbitals of the same pair, and $f_{ik}$ couples pairs whose domains differ. So it need not vanish here. Subtracting the two errors gives its value: $-0.00285\,E_h$ at $T=10^{-4}$ and $-0.000099\,E_h$ at $T=10^{-7}$.

Its size relative to $\langle q,Aq\rangle$ grows from 10% to 46% over this range, because it falls by a factor of 29 while the quadratic term falls by 133. It falls faster than $\|q\|$ itself, by 29 against 11.6. The Cauchy–Schwarz inequality permits this:

$$|\langle p,Aq\rangle|\le\|(1-P)Ap\|\,\|q\| ,$$

and the first factor can also shrink as the domains grow. At all four thresholds the first-order term remains smaller in size than the quadratic one, so the linear formula stays above $E_2$ here. The general point is that nothing in the derivation fixes the sign of the first-order term, so a small error of the linear formula may be a cancellation. The error of $J$ cannot cancel in this way.

**Q:** What about dropping distant pairs altogether?

**A:** The same inequalities apply. Five of the 55 pairs have orbital centres more than 3.0 Å apart. Without them, and with all other amplitudes re-solved in the full virtual space, the error is $0.00123\,E_h$, or 3.2 kJ/mol, with $\|q\|=0.0220$. For the fully optimized Boys orbitals the error is $0.00119\,E_h$; a localization that stops at a different point can give four such pairs instead of five, and an error of $0.00084\,E_h$. The ratio to $\|q\|^2$ is $2.54\,E_h$, lower than for the PNO domains. It lies between $D_{\min}$ and $D_{\max}$, as the bounds require; they do not fix its value.

This case also shows what "quadratic" does not mean. If $A$ were diagonal, with eigenvalues $D_n$ and amplitudes $\bar t_n$ in orthonormal determinants, determinant $n$ would contribute $-D_n\bar t_n^2$ to $E_2$, and omitting it would cost $D_n\bar t_n^2$, its entire contribution. The error is small when the discarded amplitudes are small, and for no other reason.

**Q:** I would still like to see a first-order error that does not hide behind a cancellation.

**A:** Change the equations instead of the space. In localized orbitals $f_{ij}\neq0$ couples the amplitudes of different pairs, and it is tempting to neglect this, because each pair can then be solved separately. Weaken the off-diagonal $f_{ij}$ by a fraction $s$. The operator becomes $A+sW$, where

$$(Wt)_{ij}=\sum_{k\ne i}f_{ik}t_{kj}+\sum_{k\ne j}f_{kj}t_{ik} .$$

The sign is positive because these terms enter $A$ with a minus sign and are being removed. Solving $K+(A+sW)t=0$ order by order in $s$ gives

$$t=\bar t-sA^{-1}W\bar t+s^2A^{-1}WA^{-1}W\bar t+\dots$$

Insert this in the linear formula, with $K=-A\bar t$ and the symmetry of $A$ and $W$:

$$\langle t,K\rangle-E_2=s\langle\bar t,W\bar t\rangle-s^2\langle W\bar t,A^{-1}W\bar t\rangle+\dots$$

The functional, evaluated with the correct $A$, sees $\delta=-sA^{-1}W\bar t+\dots$ and gives

$$J[t]-E_2=\langle\delta,A\delta\rangle=s^2\langle W\bar t,A^{-1}W\bar t\rangle+\dots$$

For propane $\langle\bar t,W\bar t\rangle=0.01250\,E_h$ (for the fully optimized Boys orbitals, $0.01262\,E_h$). At $s=0.01$ the linear error is $1.247\times10^{-4}\,E_h$ and the error of $J$ is $3.42\times10^{-7}\,E_h$. Doubling $s$ multiplies the first by 1.995 and the second by 3.996.

**Q:** Nobody neglects one per cent of a coupling. What happens at $s=1$?

**A:** The linear formula errs by $0.0092\,E_h$, which is 2.3% of $|E_2|$, and $J$ errs by $0.0033\,E_h$, or 0.8%. The two leading terms account for these values. The error of $J$ at $s=0.01$ implies a quadratic coefficient of $3.42\times10^{-7}/10^{-4}=0.0034\,E_h$. The linear error should then be about $0.0125-0.0034=0.0091\,E_h$. At full strength the advantage of $J$ is a factor of 2.8, not a factor of hundreds, since $s$ is no longer small.

**Q:** What must be computed to obtain $J$ from such imperfect amplitudes?

**A:** One residual with the correct operator. Rearranging the definition,

$$J[t]=\langle t,K\rangle+\langle t,K+At\rangle ,$$

so $J$ is the linear formula plus the overlap of the amplitudes with the residual of the untruncated equations. The same correction serves when an iterative solution is stopped early.

**Q:** Then I may approximate the integrals as well, and rely on the functional to make that harmless.

**A:** No, because $K$ defines the functional. Replace $K$ by $K+\kappa$. The new minimum is

$$-\langle K+\kappa,A^{-1}(K+\kappa)\rangle=E_2+2\langle\bar t,\kappa\rangle-\langle\kappa,A^{-1}\kappa\rangle ,$$

where $A^{-1}K=-\bar t$ was used. The leading change is linear in $\kappa$ and may have either sign, so the result no longer bounds the original $E_2$. The same is true of an altered $A$ used in the functional itself: its minimum is the linear energy of the previous example, with its first-order error. The protection covers errors in the amplitudes, not errors in the quantities that define $J$.

**Q:** Is there a molecule for which the argument fails even with exact integrals?

**A:** It weakens as the gap between occupied and virtual orbitals closes. Then $D_{\min}\to0$. In canonical orbitals an amplitude is $-K_{ij}^{ab}$ divided by its excitation energy, so where $K$ does not vanish the amplitude grows without limit, and $|E_2|$ with it. The inequality $J\ge E_2$ remains true but bounds a number that has lost its use. If a virtual orbital lies below an occupied one, $A$ has a negative eigenvalue, $J$ has no minimum, and a stationary value in a truncated space can lie below $E_2$. For propane $D_{\min}=1.39\,E_h$, and the numerical check confirms the bounds on the truncation error for each PNO threshold and for the dropped pairs.

## Computed results

```
H4 chain, STO-3G, positions (angstrom): [0.0, 0.8, 2.0, 2.8]
H4 determinants in the space: 36
H4 E2 from eigenvalue curvature: -0.02958160 Eh
H4 E2 from J at first-order state: -0.02958160 Eh
H4 J, random doubles, explicit states: 0.37997381 Eh
H4 J, same doubles, amplitude formula: 0.37997381 Eh
H4 highest state: E2 = 0.03675 Eh, trial J = -0.67757 Eh
Propane MP2/6-31G*: C-C 1.53 angstrom, C-H 1.09 angstrom
Frozen core / valence / virtual orbitals: 3 / 10 / 45
Hartree-Fock energy: -118.261236 Eh
Exact E2 (all amplitudes): -0.39387424 Eh = -1034.117 kJ/mol
Norm of exact first-order function: 0.36311
Double-excitation energies: D_min 1.3924, D_max 8.1981 Eh
Amplitudes times 0.9: loss in J 1.000 %, in linear formula 10.000 %
Re-solved amplitudes in PNO domains (q = discarded part):
threshold  PNOs/pair  J_min (Eh)   error (Eh)  error (kJ/mol)
   1e-04      4.35  -0.36518106  2.869e-02  75.3339
   1e-05      9.91  -0.38794581  5.928e-03  15.5651
   1e-06     16.58  -0.39276687  1.107e-03  2.9074
   1e-07     25.33  -0.39366415  2.101e-04  0.5516
threshold  norm q     error/q^2 (Eh)  relative amplitude error (%)
   1e-04  9.186e-02  3.4001  26.990
   1e-05  4.109e-02  3.5110  12.268
   1e-06  1.772e-02  3.5279  5.302
   1e-07  7.939e-03  3.3337  2.310
Exact amplitudes cut, not re-solved:
threshold  error of J (Eh)  error of linear formula (Eh)
   1e-04  2.893e-02  2.608e-02
   1e-05  6.008e-03  4.950e-03
   1e-06  1.129e-03  8.296e-04
   1e-07  2.171e-04  1.181e-04
Pairs beyond 3.0 angstrom dropped: 5 of 55
Pair dropping: error 1.230e-03 Eh = 3.2285 kJ/mol, norm q 2.200e-02
Pair dropping: error/q^2 2.5399 Eh
Occupied couplings weakened by fraction s:
s      error of linear formula (Eh)  error of J (Eh)
0.01   1.2468e-04   3.4163e-07
0.02   2.4867e-04   1.3651e-06
1.00   9.1824e-03   3.2983e-03
Ratios s=0.02 to s=0.01: linear 1.995, J 3.996
Predicted slope of linear error: 0.012502 Eh
```
